## Singlet–triplet mixing in ²⁵Mg 3sns: quantum defects from hyperfine levels

Hyperfine coupling mixes singlet and triplet Rydberg states, so the three hyperfine components of a triplet level carry information on the singlet series as well. We use them to infer the core hyperfine constant and both quantum defects in a model of ²⁵Mg $3sns$, with nuclear spin $I=5/2$.

### Channels and frame transformation

Energies are expressed as frequencies and measured from the ionization limit without hyperfine structure, which is taken as known. The spin $\mathbf s_c$ of the $3s$ core electron couples to the nucleus through $A\,\mathbf I\cdot\mathbf s_c$. The core levels $F_c=I\pm\frac12$ define two channels $|\pm\rangle$ with thresholds

$$\varepsilon_+=\tfrac12AI,\qquad \varepsilon_-=-\tfrac12A(I+1).$$

Below both thresholds, $E=\varepsilon_\pm-R/\nu_\pm^2$ defines the effective quantum numbers $\nu_\pm$. An assumed core mass of 25 amu gives the Rydberg constant $R$ = 3.29 × 10⁶ GHz.

We neglect the hyperfine interaction of the outer electron and coupling to other configurations. Near the core we also neglect the threshold splitting, so that singlet and triplet scatter separately, with quantum defects $\mu_S$ and $\mu_T$ taken as independent of energy. Their difference $\delta=\mu_T-\mu_S$ matters modulo 1, and we choose $|\delta|\le\frac12$.

Total angular momentum $F=I\pm1$ requires both a triplet and $F_c=I\pm\frac12$. These ${}^3S_1$ series therefore have one channel each:

$$E_\pm=\varepsilon_\pm-\frac{R}{\nu_T^2},\qquad \nu_T=n-\mu_T. \tag{1}$$

For $F=I$ both channels occur. With a suitable choice of phases, the singlet and triplet are

$$|S\rangle=\cos\theta\,|+\rangle+\sin\theta\,|-\rangle,\qquad |T\rangle=-\sin\theta\,|+\rangle+\cos\theta\,|-\rangle.$$

The mean of $\mathbf I\cdot\mathbf s_c$ vanishes in the singlet. Thus $\varepsilon_+\cos^2\theta+\varepsilon_-\sin^2\theta=0$, and

$$p_+\equiv\cos^2\theta=\frac{I+1}{2I+1},\qquad p_-\equiv\sin^2\theta=\frac{I}{2I+1}. \tag{2}$$

Outside the core, the radial function in channel $i=\pm$ is

$$\sum_{\alpha=S,T}\langle i|\alpha\rangle\,a_\alpha\,(f_i\cos\pi\mu_\alpha-g_i\sin\pi\mu_\alpha).$$

The regular and irregular Coulomb functions $f_i$ and $g_i$ have growing parts in the ratio $\sin\pi\nu_i:(-\cos\pi\nu_i)$. A bound state thus requires $\sum_\alpha\langle i|\alpha\rangle a_\alpha\sin\pi(\nu_i+\mu_\alpha)=0$ in both channels. With $x_i=\pi(\nu_i+\mu_T)$, the determinant condition is

$$p_+\sin(x_+-\pi\delta)\sin x_-+p_-\sin x_+\sin(x_--\pi\delta)=0.$$

For $\delta\ne0$, division by $\sin x_+\sin x_-\sin\pi\delta$ gives

$$\cot\pi\delta=p_+\cot x_++p_-\cot x_-. \tag{3}$$

The right side has poles at the levels (1) and decreases monotonically with $E$ between them. One $F=I$ level therefore lies between each pair of neighbouring poles. For the $n$ of the data below, the core splitting $|A|(I+\frac12)$ is smaller than the Rydberg spacing $R/\nu_T^2-R/(\nu_T+1)^2$. Then $E_+$ and $E_-$ of the same $n$ are neighbouring poles, and we call the level between them $E_0$.

### Data and inversion

The following binding energies were made for this exercise and rounded to 0.1 MHz. Each is assigned an independent standard error $\sigma$ = 0.2 MHz.

| $n$ | $-E_+$ (GHz), $F=7/2$ | $-E_0$ (GHz), $F=5/2$ | $-E_-$ (GHz), $F=3/2$ |
|---|---|---|---|
| 30 | 4088.1470 | 4087.1214 | 4086.3472 |
| 60 | 966.3254 | 965.4886 | 964.5252 |
| 90 | 422.0153 | 421.5379 | 420.2155 |

Each row determines all three parameters. Equations (1) and (2) give

$$A=\frac{E_+-E_-}{I+\frac12},\qquad E_T\equiv p_+E_++p_-E_-=-\frac{R}{\nu_T^2}, \tag{4}$$

and hence $\mu_T=n-\nu_T$. At the energy $E_0$,

$$\frac1{\nu_i^2}=\frac1{\nu_T^2}+\frac{E_i-E_0}{R},\qquad x_i=\pi(\nu_i-\nu_T)+n\pi, \tag{5}$$

so that (3) yields $\delta$.

### Propagation of errors

To first order in the data errors, (4) gives $d\mu_T=-\nu_T^3\,dE_T/2R$ and

$$\sigma_A=\frac{\sqrt2\,\sigma}{I+\frac12},\qquad \sigma_{\mu_T}=\frac{\nu_T^3\,\sigma}{2R}\sqrt{p_+^2+p_-^2}.$$

Differentiating (3) and (5),

$$d\delta=\sum_i b_i\,d(\nu_i-\nu_T),\qquad b_i=p_i\frac{\sin^2\pi\delta}{\sin^2x_i},$$

$$2R\,d(\nu_i-\nu_T)=\nu_i^3(dE_0-dE_i)+(\nu_i^3-\nu_T^3)\,dE_T.$$

Collecting terms gives $d\delta=k_0\,dE_0+k_+\,dE_++k_-\,dE_-$, where

$$k_0=\frac{1}{2R}\sum_i b_i\nu_i^3,\qquad k_\pm=\frac{1}{2R}\Big[p_\pm\sum_i b_i(\nu_i^3-\nu_T^3)-b_\pm\nu_\pm^3\Big].$$

Hence $\sigma_\delta=\sigma\sqrt{k_0^2+k_+^2+k_-^2}$. The results are:

| $n$ | $A$ (MHz) | $\mu_T$ | $\delta$ |
|---|---|---|---|
| 30 | -599.93 ± 0.09 | 1.6299999 ± 0.0000005 | 0.1096 ± 0.0010 |
| 60 | -600.07 ± 0.09 | 1.630002 ± 0.000004 | 0.11007 ± 0.00012 |
| 90 | -599.93 ± 0.09 | 1.629998 ± 0.000015 | 0.11002 ± 0.00009 |

The errors of $\mu_T$ and $\delta$ are correlated. For $\mu_S=\mu_T-\delta$, the formula for $\sigma_\delta$ applies with $k_\pm$ replaced by $k_\pm+p_\pm\nu_T^3/2R$. The last row gives $\mu_S$ = 1.51998 ± 0.00008.

The data were generated, with offsets added before rounding, from the assumed model values $A$ = −600 MHz, $\mu_T$ = 1.63 and $\delta$ = 0.11. Every estimate in the table lies within two standard errors of its generating value.

### Mixing and sensitivity

For $\pi|\delta|\ll1$ and $\pi|\nu_i-\nu_T|\ll1$, expansion of (3) gives

$$\frac1\Delta=\sum_i\frac{p_i}{E-E_i},\qquad \Delta=\frac{2R\delta}{\nu_T^3}.$$

This is the secular equation of $\mathrm{diag}(E_+,E_-)+\Delta|S\rangle\langle S|$, which in the basis $|S\rangle,|T\rangle$ reads

$$H=E_T+\begin{pmatrix}\Delta&-V\\-V&-A/2\end{pmatrix},\qquad V=\frac A2\sqrt{I(I+1)}.$$

For $\Delta>0$, as found here, $E_0$ is the lower eigenvalue. Its singlet fraction is

$$w=\frac12\left[1-\frac{\Delta+A/2}{\sqrt{(\Delta+A/2)^2+I(I+1)A^2}}\right].$$

For the three rows this two-level formula gives 8.0 × 10⁻⁴, 0.058 and 0.31. With $A<0$, $w$ tends to $\cos^2\theta$ as $\Delta\to0$, and the state becomes the pure core level $|+\rangle$. The $LS$ labels therefore fail once

$$|A|\left(I+\tfrac12\right)\gtrsim\frac{2R|\delta|}{\nu_T^3}.$$

With the parameters of the last row, equality occurs at $\nu_T$ = 73.8, where $w=\frac12\big[1-\sqrt{I/(2I+1)}\big]$ = 0.18.

At fixed $E_\pm$, the Hellmann–Feynman theorem gives $dE_0=w\,d\Delta$, so $k_0=\nu_T^3/(2Rw)$ in this limit. For weak mixing, $w\simeq V^2/\Delta^2\propto\nu_T^6$ and $k_0\propto\nu_T^{-3}$. Low levels thus fix $\mu_T$ best but contain little singlet character from which to find $\delta$: the error $\sigma_\delta$ is 12 times as large at $n$ = 30 as at $n$ = 90.